# Large-signal trap transients with a moving depletion edge and nonuniform filling: a numerical check

```python
"""Large-signal capacitance transients of an n-type Schottky diode with traps.

Result under test: for donors Nd and acceptor traps Nt,
  Nt/(Nd-Nt) = (W0^2-Winf^2)/((Winf-lam)^2-xP^2),
where W=eps/C, W0 and Winf are initial and final widths, lam is the edge layer
that stays filled, and xP is the inner edge of filling by the pulse.
The reference is a nonlinear Poisson and trap-rate simulation, which assumes
neither a sharp depletion edge nor a sharp filling edge. Lengths are in cm,
densities in cm^-3, and u is electron band bending divided by kT.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q = sc.e
temperature = 300.0
Vt = sc.k * temperature / q
eps_r = 10.0
eps = eps_r * sc.epsilon_0 / 100
Nd = 1e15
trap_depth = 0.65
sigma = 1e-14
mass_ratio = 0.39
valleys = 3
built_in = 1.2
reverse_bias = 10.0
V_reverse = built_in + reverse_bias
V_pulse = built_in
pulse_time = 1e-4
mass = mass_ratio * sc.m_e
Nc = valleys * 2 * (2*np.pi*mass*sc.k*temperature/sc.h**2)**1.5 * 1e-6
v_thermal = np.sqrt(3*sc.k*temperature/mass) * 100
capture = sigma * v_thermal
n1 = Nc * np.exp(-trap_depth/Vt)
emission = capture * n1
window_ratio = 10.0


class Diode:
    """Finite-difference diode with quasi-equilibrium electrons."""

    def __init__(self, Nt, step=1e-6, length=8e-4):
        self.Nt = Nt
        self.h = step
        self.x = np.arange(int(round(length/step)) + 1) * step
        b = n1 + Nt - Nd
        self.nb = (-b + np.sqrt(b*b + 4*Nd*n1)) / 2
        self.scale = q * step**2 / (eps*Vt)

    def matrix(self, n):
        bands = np.ones((3, len(n)))
        bands[1] = -2 - self.scale*n
        return bands

    def poisson(self, V, nt, start):
        u = start.copy()
        u[0], u[-1] = V/Vt, 0.0
        for _ in range(400):
            n = self.nb * np.exp(-u[1:-1])
            residual = (u[2:] - 2*u[1:-1] + u[:-2]
                        - self.scale*(Nd - nt[1:-1] - n))
            change = solve_banded((1, 1), self.matrix(n), -residual,
                                  check_finite=False)
            u[1:-1] += change
            if np.max(np.abs(change)) < 1e-7:
                return u
        raise RuntimeError("Poisson iteration did not converge")

    def width(self, u):
        """eps/C from the linear response with trapped charge frozen."""
        n = self.nb * np.exp(-u[1:-1])
        rhs = np.zeros(len(n))
        rhs[0] = -1
        response = solve_banded((1, 1), self.matrix(n), rhs,
                                check_finite=False)
        return self.h / (1 - response[0])

    def steady(self, V):
        nt = np.full(len(self.x), self.Nt*self.nb/(self.nb+n1))
        u = np.zeros(len(self.x))
        for _ in range(200):
            u = self.poisson(V, nt, u)
            n = self.nb*np.exp(-u)
            target = self.Nt*n/(n+n1)
            if np.max(np.abs(target-nt)) < 1e-6*self.Nt:
                return nt, u
            nt = nt + 0.5*(target-nt)
        raise RuntimeError("steady occupation did not converge")

    def advance(self, nt, u, dt):
        n = self.nb*np.exp(-u)
        equilibrium = self.Nt*n/(n+n1)
        return equilibrium + (nt-equilibrium)*np.exp(-capture*(n+n1)*dt)

    def hold_width(self, V, nt, u, target):
        for _ in range(30):
            u = self.poisson(V, nt, u)
            W = self.width(u)
            if abs(W-target) < 1e-10:
                return V, u
            V += q*self.nb*W/eps*(target-W)
        raise RuntimeError("capacitance feedback did not converge")

    def evolve(self, V, nt, times, target=None):
        u = self.poisson(V, nt, np.zeros(len(self.x)))
        if target is not None:
            V, u = self.hold_width(V, nt, u, target)
        widths, voltages, history = [self.width(u)], [V], [nt.copy()]
        for dt in np.diff(times):
            trial = self.advance(nt, u, dt)
            u_trial = self.poisson(V, trial, u)
            nt = self.advance(nt, (u+u_trial)/2, dt)
            if target is None:
                u = self.poisson(V, nt, u_trial)
            else:
                V, u = self.hold_width(V, nt, u_trial, target)
            widths.append(self.width(u))
            voltages.append(V)
            history.append(nt.copy())
        return np.array(widths), np.array(voltages), np.array(history)


def log_times(first, last, intervals):
    return np.r_[0, np.geomspace(first, last, intervals+1)]


def fill(diode, duration, intervals=200):
    before, u = diode.steady(V_reverse)
    history = diode.evolve(V_pulse, before,
                           log_times(1e-10, duration, intervals))[2]
    after = history[-1]
    missing = 1 - after/diode.Nt
    xP = np.sqrt(2*np.trapezoid(diode.x*missing, diode.x)
                 if hasattr(np, "trapezoid")
                 else 2*np.trapz(diode.x*missing, diode.x))
    return after, diode.width(u), xP, u


def edge_depth(u_edge, nb):
    return np.sqrt(2*eps*Vt/(q*nb)*(u_edge-1))


def moment(V):
    return 2*eps*(V-Vt)/q


def boundary(V, Nt, lam, theta, xP):
    a = Nd - Nt*theta
    b = Nt*(1-theta)*lam
    c = Nt*(1-theta)*lam**2 + Nt*theta*xP**2 - moment(V)
    return (b+np.sqrt(b*b-a*c))/a


def sharp_edges(Nt, duration):
    nb = Nd-Nt
    lam = edge_depth(np.log(nb/n1), nb)
    pulse_layer = edge_depth(np.log(capture*nb*duration)+np.euler_gamma, nb)
    WP = boundary(V_pulse, Nt, pulse_layer, 0.0, 0.0)
    return lam, WP-pulse_layer


def boxcar_rate(times, signal):
    """Rate assigned at the isothermal boxcar maximum, over true rate."""
    curve = CubicSpline(np.log(times[1:]), signal[1:])
    log_ratio = np.log(window_ratio)
    best = minimize_scalar(
        lambda p: -abs(curve(p+log_ratio)-curve(p)),
        bounds=(np.log(0.05/emission), np.log(1.1/emission)),
        method="bounded", options={"xatol": 1e-8})
    return log_ratio/(window_ratio-1)/(emission*np.exp(best.x))


def density_from_widths(W0, Winf, duration):
    def balance(Nt):
        lam, xP = sharp_edges(Nt, duration)
        return (Nd-Nt)*(W0**2-Winf**2)-Nt*((Winf-lam)**2-xP**2)
    return brentq(balance, 1e-5*Nd, 0.8*Nd)


times = log_times(1e-3/emission, 12/emission, 240)
assert abs(boxcar_rate(times, np.exp(-emission*times))-1) < 1e-4

# Analytic bias laws: symbolic expansion and a finite-difference slope.
r, G = sp.symbols("r G", positive=True)
bias_symbolic = 2/(r*G)*(1-(1+r*G/(1-r))**sp.Rational(-1, 2))
expansion = sp.series(bias_symbolic, r, 0, 2).removeO()
assert sp.simplify(expansion-(1+r*(1-3*G/4))) == 0
small_t = 1e-5
signal = []
for time in (0.0, small_t):
    W = boundary(V_reverse, 0.3*Nd, 0.0, np.exp(-time), 0.0)
    signal.append(1/boundary(V_reverse, 0.3*Nd, 0.0, 0.0, 0.0)-1/W)
initial_slope = -np.log(signal[1]/signal[0])/small_t
s = np.sqrt(0.7)
assert abs(initial_slope-(1+s)/(2*s)) < 1e-4

# Full simulations over trap fraction.
rows = []
example = None
for fraction in (0.01, 0.1, 0.3, 0.5):
    Nt = fraction*Nd
    diode = Diode(Nt)
    filled, Winf, xP_sim, u_steady = fill(diode, pulse_time)
    W, _, history = diode.evolve(V_reverse, filled, times)
    lam, xP = sharp_edges(Nt, pulse_time)
    W_sharp = boundary(V_reverse, Nt, lam, np.exp(-emission*times), xP)
    deviation = np.max(np.abs(W-W_sharp))/(W[0]-Winf)
    assert deviation < 0.05
    assert abs(xP-xP_sim) < 40e-7
    assert abs(W[-1]-Winf) < 0.002*(W[0]-Winf)
    geometry = ((Winf-lam)**2-xP**2)/Winf**2
    delta = 1-Winf/W[0]
    plain = 2*Nd*delta/Nt
    corrected_small = plain/geometry
    predicted = 2/(fraction*geometry)*(
        1-(1+fraction*geometry/(1-fraction))**-0.5)
    assert abs(corrected_small-predicted) < 0.02
    recovered = density_from_widths(W[0], Winf, pulse_time)/Nt
    assert abs(recovered-1) < 0.02
    rate = boxcar_rate(times, 1/W)
    rate_sharp = boxcar_rate(times, 1/W_sharp)
    rows.append((fraction, plain, corrected_small, recovered,
                 rate, rate_sharp, deviation))
    if fraction == 0.3:
        example = (diode, filled, Winf, xP_sim, u_steady, W, history,
                   lam, xP, geometry, delta, predicted)
assert abs(rows[0][2]-1) < 0.03 and abs(rows[0][4]-1) < 0.03
assert all(a[4] < b[4] for a, b in zip(rows, rows[1:]))

(diode, filled, Winf, xP_sim, u_steady, W, history,
 lam, xP, geometry, delta, predicted) = example
Nt = diode.Nt
x1 = Winf-lam

# Inversion of the sharp-edge balance, applied to simulated widths.
balance_W = diode.nb*W**2+Nt*(W-lam)**2
balance_inf = diode.nb*Winf**2+Nt*x1**2
theta = (balance_W-balance_inf)/(Nt*((W-lam)**2-xP**2))
rate_inverted = boxcar_rate(times, theta)
assert abs(rate_inverted-1) < abs(rows[2][4]-1)

# Traps crossed by the returning edge emit and are then refilled.
swept_depth = (Winf+W[0])/2-lam
swept_index = int(round(swept_depth/diode.h))
swept = history[:, swept_index]/Nt
assert swept.min() < 0.8 and swept[-1] > 0.98

# Constant-capacitance feedback.
_, voltage, _ = diode.evolve(V_reverse, filled, times, target=Winf)
rate_cc = boxcar_rate(times, voltage)
density_cc = 2*eps*(voltage[-1]-voltage[0])/(q*(x1**2-xP**2))/Nt
assert abs(rate_cc-1) < 0.03 and abs(density_cc-1) < 0.02

# Slow C-V doping from two steady states.
V_low, V_high = V_reverse-0.25, V_reverse+0.25
W_low = diode.width(diode.steady(V_low)[1])
W_high = diode.width(diode.steady(V_high)[1])
N_cv = 2*eps/q*(V_high-V_low)/(W_high**2-W_low**2)
N_cv_formula = Nd-Nt*lam/Winf
assert abs(N_cv/N_cv_formula-1) < 0.01

# Resolution in space and time.
coarse = Diode(Nt, step=2e-6)
coarse_fill = fill(coarse, pulse_time, 100)[0]
coarse_times = log_times(1e-3/emission, 12/emission, 120)
W_coarse = coarse.evolve(V_reverse, coarse_fill, coarse_times)[0]
mesh_change = np.max(np.abs(W_coarse[1:]-W[1::2]))
assert mesh_change < 2e-7

# Dependence on pulse duration.
pulse_rows = []
for duration in (1e-6, 1e-5, pulse_time):
    state, W_end, edge_sim, _ = fill(diode, duration)
    u0 = diode.poisson(V_reverse, state, np.zeros(len(diode.x)))
    edge_formula = sharp_edges(Nt, duration)[1]
    assert abs(edge_sim-edge_formula) < 40e-7
    pulse_rows.append((duration, edge_sim, edge_formula,
                       1-W_end/diode.width(u0)))
assert pulse_rows[0][3] < pulse_rows[1][3] < pulse_rows[2][3]

# Estimates for effects outside the model. The tunnelling exponent depends on
# the emission model: it takes hbar/(2kT) as the tunnelling time, while a
# barrier-transmission estimate at the same field gives tens of percent, so
# the small exponent alone does not justify neglecting the field.
field = (u_steady[0]-u_steady[1])*Vt/diode.h
tunnel_mass = 0.33*sc.m_e
tunnel_time = sc.hbar/(2*sc.k*temperature)
tunnel_exponent = ((q*field*100)**2*tunnel_time**3
                   / (3*tunnel_mass*sc.hbar))
donor_depth = 0.12
neutral_ratio = 2*diode.nb/Nc*np.exp(donor_depth/Vt)
neutral_donors = neutral_ratio/(1+neutral_ratio)
leakage_limit = q*v_thermal*n1

print(f"T {temperature:.0f} K; relative permittivity {eps_r:.1f}")
print(f"Nd {Nd:.2e}, Nt {Nt:.2e} cm^-3")
print(f"trap depth {trap_depth:.2f} eV; cross-section {sigma:.1e} cm2")
print(f"DOS mass {mass_ratio:.2f} m0 per valley; valleys {valleys}")
print(f"zero-bias bending {built_in:.2f} V; reverse {reverse_bias:.1f} V")
print(f"pulse {pulse_time*1e6:.0f} us; kT/q {Vt*1000:.3f} mV")
print(f"Nc {Nc:.3e} cm^-3; thermal speed {v_thermal:.3e} cm/s")
print(f"n1 {n1:.3e} cm^-3; emission rate {emission:.3f} s^-1")
print(f"bulk capture rate {capture*diode.nb:.3e} s^-1")
print(f"Debye length {np.sqrt(eps*Vt/(q*diode.nb))*1e7:.1f} nm")
print(f"lambda {lam*1e7:.1f} nm; final trap edge {x1*1e7:.1f} nm")
print(f"xP simulated {xP_sim*1e7:.1f}, formula {xP*1e7:.1f} nm")
for level in (0.1, 0.5, 0.9):
    index = int(np.argmax(filled/Nt >= level))
    f0, f1 = filled[index-1]/Nt, filled[index]/Nt
    depth = diode.x[index-1]+diode.h*(level-f0)/(f1-f0)
    print(f"pulse filling {level:.1f} at depth {depth*1e7:.1f} nm")
print(f"W initial {W[0]*1e7:.1f}, final {Winf*1e7:.1f} nm")
print(f"C initial {eps/W[0]*1e9:.4f}, final {eps/Winf*1e9:.4f} nF/cm2")
print(f"DeltaC/Cfinal {delta:.5f}; geometry factor G {geometry:.4f}")
print(f"closed density bias B {predicted:.4f}; G*B {geometry*predicted:.4f}")
print("Densities below are apparent/true; rates are apparent/true")
print("Nt/Nd  plain  geometry  large-signal  rate  sharp-rate  max-dev/DW")
for row in rows:
    print(f"{row[0]:.2f}  " + "  ".join(f"{value:.4f}" for value in row[1:]))
print(f"boxcar t2/t1 {window_ratio:.0f}")
print(f"initial-slope rate bias, lambda=xP=0, r=0.3: {initial_slope:.4f}")
print(f"rate ratio after sharp-edge inversion {rate_inverted:.4f}")
print(f"constant-C rate ratio {rate_cc:.4f}; density ratio {density_cc:.4f}")
print(f"constant-C voltage {voltage[0]:.4f} to {voltage[-1]:.4f} V (total)")
print(f"swept depth {diode.x[swept_index]*1e7:.0f} nm: "
      f"minimum filling {swept.min():.4f}, final {swept[-1]:.4f}")
print(f"time of minimum filling {times[swept.argmin()]*1000:.2f} ms")
print(f"C-V doping simulated {N_cv:.4e}, formula {N_cv_formula:.4e} cm^-3")
print(f"plain density with C-V doping / true {rows[2][1]*N_cv/Nd:.4f}")
print(f"geometry density with C-V doping / true {rows[2][2]*N_cv/Nd:.4f}")
for duration, edge_sim, edge_formula, amplitude in pulse_rows:
    print(f"pulse {duration*1e6:.0f} us: xP sim {edge_sim*1e7:.1f}, "
          f"formula {edge_formula*1e7:.1f} nm; DeltaC/C {amplitude:.5f}")
print(f"largest W change on coarser mesh {mesh_change*1e7:.4f} nm")
print(f"peak field {field/1e6:.4f} MV/cm")
print(f"tunnelling-enhancement exponent {tunnel_exponent:.4f} (mass 0.33 m0)")
print(f"neutral donors {neutral_donors*100:.3f} % (depth {donor_depth:.2f} eV)")
print(f"degeneracy n/Nc {diode.nb/Nc:.2e}")
print(f"emission rate times pulse duration {emission*pulse_time:.5f}")
print(f"leakage for capture = emission {leakage_limit*1e6:.2f} uA/cm2")
print("tests ok")
```

Running it gives:

```
T 300 K; relative permittivity 10.0
Nd 1.00e+15, Nt 3.00e+14 cm^-3
trap depth 0.65 eV; cross-section 1.0e-14 cm2
DOS mass 0.39 m0 per valley; valleys 3
zero-bias bending 1.20 V; reverse 10.0 V
pulse 100 us; kT/q 25.852 mV
Nc 1.834e+19 cm^-3; thermal speed 1.870e+07 cm/s
n1 2.207e+08 cm^-3; emission rate 41.272 s^-1
bulk capture rate 1.309e+08 s^-1
Debye length 142.9 nm
lambda 755.1 nm; final trap edge 2968.0 nm
xP simulated 676.4, formula 679.0 nm
pulse filling 0.1 at depth 621.5 nm
pulse filling 0.5 at depth 680.3 nm
pulse filling 0.9 at depth 722.3 nm
W initial 4177.0, final 3723.1 nm
C initial 2.1197, final 2.3782 nF/cm2
DeltaC/Cfinal 0.10867; geometry factor G 0.6022
closed density bias B 1.2006; G*B 0.7230
Densities below are apparent/true; rates are apparent/true
Nt/Nd  plain  geometry  large-signal  rate  sharp-rate  max-dev/DW
0.01  0.6408  1.0061  1.0008  1.0202  1.0021  0.0091
0.10  0.6636  1.0574  1.0011  1.0536  1.0221  0.0125
0.30  0.7244  1.2029  1.0018  1.1352  1.0788  0.0188
0.50  0.8063  1.4238  1.0025  1.2459  1.1642  0.0235
boxcar t2/t1 10
initial-slope rate bias, lambda=xP=0, r=0.3: 1.0976
rate ratio after sharp-edge inversion 1.0530
constant-C rate ratio 1.0151; density ratio 1.0023
constant-C voltage 8.9289 to 11.2000 V (total)
swept depth 3190 nm: minimum filling 0.5908, final 0.9991
time of minimum filling 14.85 ms
C-V doping simulated 9.3933e+14, formula 9.3915e+14 cm^-3
plain density with C-V doping / true 0.6805
geometry density with C-V doping / true 1.1300
pulse 1 us: xP sim 820.9, formula 823.9 nm; DeltaC/C 0.10629
pulse 10 us: xP sim 742.9, formula 745.9 nm; DeltaC/C 0.10763
pulse 100 us: xP sim 676.4, formula 679.0 nm; DeltaC/C 0.10867
largest W change on coarser mesh 0.0528 nm
peak field 0.0632 MV/cm
tunnelling-enhancement exponent 0.0222 (mass 0.33 m0)
neutral donors 0.786 % (depth 0.12 eV)
degeneracy n/Nc 3.82e-05
emission rate times pulse duration 0.00413
leakage for capture = emission 661.25 uA/cm2
tests ok
```
